# Dipolar coupling of a proton pair: the Pake doublet in gypsum: a numerical check

```python
# Pake doublet of an isolated proton pair (Gaussian units).
# H/hbar = -w0(I1z+I2z) + d[I1.I2 - 3(I1.n)(I2.n)], d = gamma^2 hbar/r^3, w0 = gamma B0,
# gamma = g_p e/(2 m_p c), u = cos(theta) = n_z, w = offset from w0, D = 3d/4.
# Claims: lines at w = +-D(3u^2-1), equal intensity; powder shape
# g(w) = [(1+w/D)^-1/2 on (-D,2D) + (1-w/D)^-1/2 on (-2D,D)]/(4 sqrt3 D);
# horns 3d/2 apart, shoulders 3d apart, M2 = 9d^2/20; unlike spins: horns d apart.
# Independent road: exact diagonalisation of the full H. Spin frequencies are in units of d.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

pc = sc.physical_constants
g_p = pc['proton g factor'][0]
e_esu, m_p, c_cgs, hbar = sc.e*sc.c*10, sc.m_p*1e3, sc.c*100, sc.hbar*1e7
gamma = g_p*e_esu/(2*m_p*c_cgs)
r_A, B0 = 1.58, 1.0e4
r = r_A*1e-8
d = gamma**2*hbar/r**3
gam_si = pc['proton gyromag. ratio'][0]
assert abs(gamma/(gam_si*1e-4) - 1) < 1e-7
assert abs(d/(sc.mu_0/(4*np.pi)*gam_si**2*sc.hbar/(r_A*1e-10)**3) - 1) < 1e-7
w0 = gamma*B0/d
kHz, gauss, D = d/(2*np.pi)/1e3, d/gamma, 0.75

s = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])/2
I1 = np.array([np.kron(a, np.eye(2)) for a in s])
I2 = np.array([np.kron(np.eye(2), a) for a in s])
dot = sum(I1[a] @ I2[a] for a in range(3))
Ix, Iz = I1[0] + I2[0], I1[2] + I2[2]

def ham(n, w1, w2):
    n1 = np.einsum('ka,aij->kij', n, I1)
    n2 = np.einsum('ka,aij->kij', n, I2)
    return dot - 3*n1 @ n2 - w1*I1[2] - w2*I2[2]

def spectrum(n, w1, w2, obs, centre):
    E, V = np.linalg.eigh(ham(n, w1, w2))
    M = V.conj().transpose(0, 2, 1) @ obs @ V
    f = E[:, :, None] - E[:, None, :] - centre
    return f.reshape(-1, 16), (abs(M)**2*(abs(f) < 50)).reshape(-1, 16)

def two_lines(n, w1, w2, obs, centre):
    f, a = spectrum(n, w1, w2, obs, centre)
    k = np.argsort(a, axis=1)[:, -2:]
    return np.sort(np.take_along_axis(f, k, 1), 1), np.take_along_axis(a, k, 1)

def vec(u):
    u = np.atleast_1d(np.asarray(u, float))
    st = np.sqrt(1 - u**2)
    return np.stack([st*np.cos(0.7), st*np.sin(0.7), u], 1)

def split(u, w1=w0, w2=w0, obs=Ix):
    f = two_lines(vec(u), w1, w2, obs, w0)[0][0]
    return f[1] - f[0]

def g(w):
    v = 0.0
    if -D < w < 2*D:
        v += ((D + w)/D)**-0.5
    if -2*D < w < D:
        v += ((D - w)/D)**-0.5
    return v/(4*np.sqrt(3)*D)

def integ(fun, a, b):
    p = [a] + [x for x in (-2*D, -D, D, 2*D) if a < x < b] + [b]
    return sum(quad(fun, x, y, limit=200)[0] for x, y in zip(p, p[1:]))

rng = np.random.default_rng(1)
N = 100000
n = rng.normal(size=(N, 3))
n /= np.linalg.norm(n, axis=1)[:, None]
m = n[:300]
P = 3*m[:, 2]**2 - 1

# secular part = average over Larmor precession; its levels; exchange symmetry
Hd = ham(m, 0, 0)
avg = 0
for al in np.arange(16)*2*np.pi/16:
    U = np.diag(np.exp(1j*al*np.diag(Iz)))
    avg = avg + U @ Hd @ U.conj().T/16
A = -P/2
assert abs(avg - A[:, None, None]*(3*I1[2] @ I2[2] - dot)).max() < 1e-12
lev = np.sort(np.stack([A/2, A/2, -A, 0*A], 1), 1)
assert abs(np.linalg.eigvalsh(avg) - lev).max() < 1e-12
singlet = np.array([0, 1, -1, 0])/np.sqrt(2)
assert abs(ham(m, w0, w0) @ singlet).max() < 1e-10 and abs(Ix @ singlet).max() < 1e-14

# lines of the full H; non-secular error is of order d^2/w0 and falls as 1/B0
pred = np.stack([-D*abs(P), D*abs(P)], 1)
f1, a1 = two_lines(m, w0, w0, Ix, w0)
f2 = two_lines(m, 2*w0, 2*w0, Ix, 2*w0)[0]
dev1, dev2 = abs(f1 - pred).max(), abs(f2 - pred).max()
assert dev1 < 1/w0 and abs(dev1/dev2 - 2) < 0.05
assert abs(a1 - 0.5).max() < 5/w0
horn, shoulder = split(0.0), split(1.0)
assert abs(horn - 1.5) < 1/w0 and abs(shoulder - 3) < 1/w0
assert split(3**-0.5) < 1/w0

# unlike Larmor frequencies, and a small shift difference
fu = two_lines(m, w0, 0.6*w0, I1[0], w0)[0]
assert abs(fu[:, 1] - fu[:, 0] - abs(P)).max() < 5/w0
horn_unlike = split(0.0, w0, 0.6*w0, I1[0])
ppm = 10.0
delta = ppm*1e-6*w0
widen = split(0.0, w0 + delta/2, w0 - delta/2) - horn
assert abs(widen/delta**2 - 1) < 0.01

# powder histogram of random orientations; 5 sigma plus second-order drift across bin edges
f, a = spectrum(n, w0, w0, Ix, w0)
edges = np.linspace(-1.6, 1.6, 33)
hist = np.histogram(f.ravel(), bins=edges, weights=a.ravel())[0]/N
p = np.array([integ(g, x, y) for x, y in zip(edges, edges[1:])])
assert np.all(abs(hist - p) < 5*np.sqrt(p/N) + 1/w0)

# norm, second moment, fraction between the horns
x, wt = np.polynomial.legendre.leggauss(200)
fq, aq = spectrum(vec((x + 1)/2), w0, w0, Ix, w0)
aq = aq*wt[:, None]/2
norm = integ(g, -2, 2)
M2 = integ(lambda w: w*w*g(w), -2, 2)
M2_diag = (aq*fq**2).sum()
assert abs(norm - 1) < 1e-7 and abs(M2 - 9/20) < 1e-7 and abs(M2_diag - M2) < 1/w0
inside = integ(g, -D, D)
u_star = brentq(lambda u: split(u) - horn, 0.7, 1.0)
assert abs(inside - np.sqrt(2/3)) < 1e-7 and abs(u_star - inside) < 1/w0
g_c, g_s = g(0.0), g(2*D - 1e-12)

# Gaussian broadening: convolution of g against broadened exact lines
gauss_fn = lambda y, sg: np.exp(-y*y/(2*sg*sg))/(sg*np.sqrt(2*np.pi))
conv = lambda y, sg: integ(lambda w: g(w)*gauss_fn(y - w, sg), y - 8*sg, y + 8*sg)
exact = lambda y, sg: (aq*gauss_fn(y - fq, sg)).sum()
def peak(fun, lo, hi):
    return minimize_scalar(lambda y: -fun(y), bounds=(lo, hi), method='bounded',
                           options={'xatol': 1e-7}).x
sig_kHz = 5.0
sig = sig_kHz/kHz
for y in np.linspace(-1.9, 1.9, 20):
    assert abs(conv(y, sig) - exact(y, sig)) < 1/(w0*sig)
sep = 2*peak(lambda y: conv(y, sig), D - 2*sig, D)
sep_ex = (peak(lambda y: exact(y, sig), D - 2*sig, D)
          - peak(lambda y: exact(y, sig), -D, -D + 2*sig))
assert abs(sep - sep_ex) < 1e-3 and sep < 1.5
c_in = peak(lambda y: quad(lambda t: np.exp(-(y - t*t)**2/2), 0, 5)[0], 0, 2)
sg = 0.02
assert abs((D - peak(lambda y: conv(y, sg), D - 2*sg, D))/sg - c_in) < 0.01

print(f"g_p = {g_p:.6f}")
print(f"e = {e_esu:.6e} esu")
print(f"m_p = {m_p:.6e} g")
print(f"c = {c_cgs:.6e} cm/s")
print(f"hbar = {hbar:.6e} erg s")
print(f"gamma = {gamma:.6e} rad/(s G)")
print(f"r = {r_A:.2f} angstrom")
print(f"r^3 = {r**3:.5e} cm^3")
print(f"gamma^2 hbar/(2 pi) = {kHz*r_A**3:.2f} kHz angstrom^3")
print(f"d = {d:.5e} rad/s")
print(f"d/2pi = {kHz:.3f} kHz ; d/gamma = {gauss:.3f} G")
print(f"B0 = {B0:.0f} G")
print(f"w0/2pi = {w0*kHz/1e3:.3f} MHz")
print(f"d/w0 = {1/w0:.3e}")
print(f"magic angle = {np.degrees(np.arccos(3**-0.5)):.2f} deg")
print(f"horn position D/2pi = {D*kHz:.3f} kHz")
print(f"horn separation = {2*D*kHz:.3f} kHz = {2*D*gauss:.3f} G")
print(f"shoulder separation = {4*D*kHz:.3f} kHz = {4*D*gauss:.3f} G")
print(f"exact splitting at 90 deg = {horn:.6f} d")
print(f"exact splitting at 0 deg = {shoulder:.6f} d")
print(f"exact unlike-spin splitting at 90 deg = {horn_unlike:.4f} d")
print(f"(d^2/w0)/2pi = {kHz*1e3/w0:.1f} Hz")
print(f"largest non-secular line shift = {dev1*kHz*1e3:.2f} Hz")
print(f"shift ratio B0 to 2 B0 = {dev1/dev2:.3f}")
print(f"shift difference {ppm:.0f} ppm = {delta*kHz*1e3:.1f} Hz")
print(f"widening: exact {widen*kHz*1e3:.2f} Hz, delta^2/d {delta**2*kHz*1e3:.2f} Hz")
print(f"largest histogram deviation per bin = {abs(hist - p).max():.1e}")
print(f"g(0) = {g_c:.4f} /d ; shoulder step = {g_s:.4f} /d ; ratio = {g_c/g_s:.4f}")
print(f"fraction between horns = {inside:.4f} ; exact lines {u_star:.4f}")
print(f"M2: from g {M2:.5f} d^2 ; exact lines {M2_diag:.5f} d^2")
print(f"M2 = {M2*kHz**2:.1f} kHz^2 = {M2*gauss**2:.2f} G^2")
print(f"rms width = {np.sqrt(M2)*kHz:.2f} kHz")
print(f"model sigma/2pi = {sig_kHz:.1f} kHz ; sigma/D = {sig/D:.3f}")
print(f"inward shift constant c = {c_in:.3f}")
print(f"broadened peak separation = {sep*kHz:.2f} kHz")
print(f"estimate 3d/2 - 2 c sigma = {(1.5 - 2*c_in*sig)*kHz:.2f} kHz")
print(f"inward shift per peak = {(D - sep/2)*kHz:.2f} kHz")
print(f"r inferred from broadened peaks = {r_A*(1.5/sep)**(1/3):.3f} angstrom")
print("all good")
```

It prints:

```
g_p = 5.585695
e = 4.803205e-10 esu
m_p = 1.672622e-24 g
c = 2.997925e+10 cm/s
hbar = 1.054572e-27 erg s
gamma = 2.675222e+04 rad/(s G)
r = 1.58 angstrom
r^3 = 3.94431e-24 cm^3
gamma^2 hbar/(2 pi) = 120.12 kHz angstrom^3
d = 1.91348e+05 rad/s
d/2pi = 30.454 kHz ; d/gamma = 7.153 G
B0 = 10000 G
w0/2pi = 42.577 MHz
d/w0 = 7.153e-04
magic angle = 54.74 deg
horn position D/2pi = 22.841 kHz
horn separation = 45.681 kHz = 10.729 G
shoulder separation = 91.362 kHz = 21.458 G
exact splitting at 90 deg = 1.500000 d
exact splitting at 0 deg = 3.000000 d
exact unlike-spin splitting at 90 deg = 1.0000 d
(d^2/w0)/2pi = 21.8 Hz
largest non-secular line shift = 8.17 Hz
shift ratio B0 to 2 B0 = 2.001
shift difference 10 ppm = 425.8 Hz
widening: exact 5.95 Hz, delta^2/d 5.95 Hz
largest histogram deviation per bin = 5.3e-04
g(0) = 0.3849 /d ; shoulder step = 0.1111 /d ; ratio = 3.4641
fraction between horns = 0.8165 ; exact lines 0.8165
M2: from g 0.45000 d^2 ; exact lines 0.45000 d^2
M2 = 417.4 kHz^2 = 23.02 G^2
rms width = 20.43 kHz
model sigma/2pi = 5.0 kHz ; sigma/D = 0.219
inward shift constant c = 0.765
broadened peak separation = 37.61 kHz
estimate 3d/2 - 2 c sigma = 38.03 kHz
inward shift per peak = 4.04 kHz
r inferred from broadened peaks = 1.686 angstrom
all good
```
